# Implicit Logarithmic-Time Integration of Field-Coupled Trap Emission and Explicit Euler Instability: test program

```python
"""
Result under test: trapped charge that tunnels out with rates e_k(V), all set by
one scalar V (threshold shift), can be integrated over more than twenty decades
of rates by backward Euler on a geometric time grid, one scalar root per step.
Its leading error is a delay (1 + alpha) du / 4 in ln t. Explicit Euler makes the
fastest population grow when the step exceeds 2 / e_1(V); field coupling finally
bounds that growth as an alternation of positive and negative density.
Symbols: n_k sheet density (cm^-2), V = sum a_k n_k (volt), e_k rate (1/s),
du step in ln t, alpha = -d ln e / d ln t of a fixed trap at the emission front.
Lengths in nm, energies in eV, fields in V/nm unless a label says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid, cumulative_trapezoid
from scipy.optimize import brentq

# rough typical parameters of a thin-oxide nitride memory cell
T_OX, L_NIT, T_BLK = 2.0, 6.5, 6.0
EPS_OX, EPS_NIT, EPS_OPT = 3.9, 7.5, 4.0
E_TRAP, OFFSET, MASS = 1.8, 1.05, 0.4
NU, N_TOTAL, SHEETS = 1e13, 5e12, 130
TEN_YEARS = 10**8.5

q = const.e
QV = q * 1e4 * 1e-9 / const.epsilon_0      # V/nm of displacement/eps0 per cm^-2
A_TOT = T_OX / EPS_OX + L_NIT / EPS_NIT + T_BLK / EPS_OX
WKB = 2 * np.sqrt(2 * MASS * const.m_e * q) / const.hbar * 1e-9


def segment(b_start, b_end, length):
    """WKB exponent of a barrier that varies linearly."""
    a, b = np.sqrt(b_start), np.sqrt(b_end)
    return WKB * length * 2 / 3 * (a * a + a * b + b * b) / (a + b)


def exponent(v, x, depth=E_TRAP):
    disp = v / A_TOT
    b_if = depth - disp / EPS_NIT * x
    b_ox = b_if + OFFSET
    return segment(depth, b_if, x) + segment(b_ox, b_ox - disp / EPS_OX * T_OX, T_OX)


def make_cell(count=SHEETS, depth=E_TRAP, built_in=0.0):
    x = (np.arange(count) + 0.5) * L_NIT / count
    weight = QV * (T_BLK / EPS_OX + (L_NIT - x) / EPS_NIT)
    n = np.full(count, N_TOTAL / count)
    return x, weight, n, lambda v: NU * np.exp(-exponent(v - built_in, x, depth))


def march(n, weight, rate, times):
    """Backward Euler; the whole system reduces to one scalar root per step."""
    n = n.copy()
    v, t_old = weight @ n, 0.0
    v_out, n_out, fast_integral = [], [], 0.0
    for t in times:
        h = t - t_old
        v = brentq(lambda s: s - weight @ (n / (1 + h * rate(s))),
                   0.0, v * (1 + 1e-12), xtol=1e-15, rtol=1e-14)
        e = rate(v)
        new = n / (1 + h * e)
        assert np.all(new >= 0) and np.all(new <= n)
        n, t_old = new, t
        v = weight @ n
        fast_integral += h * e[0]
        v_out.append(v)
        n_out.append(n.sum())
    return np.array(v_out), np.array(n_out), n, fast_integral


def grid(per_decade, last_decade):
    count = int(round((last_decade + 8) * per_decade)) + 1
    return 10 ** (np.arange(count) / per_decade - 8)


x, weight, n0, rate = make_cell()
v0 = weight @ n0
e0, e_zero = rate(v0), rate(0.0)
span0, span_zero = np.log10(e0[0] / e0[-1]), np.log10(e_zero[0] / e_zero[-1])
assert span0 > 20 and span_zero > 20


# ---- electrostatics and barrier formula against direct integration
def potential(n, v):
    edges = np.linspace(0, L_NIT, len(n) + 1)
    below = np.concatenate([[0.0], np.cumsum(n)])
    field = (v / A_TOT - QV * below) / EPS_NIT
    return edges, cumulative_trapezoid(field, edges, initial=0)


def profile_exponent(depth_x, n, v):
    """WKB exponent by quadrature, with the charge n inside the path."""
    edges, pot = potential(n, v)
    y = np.linspace(0, depth_x, 2001)
    p = np.interp(y, edges, pot)
    z = np.linspace(0, T_OX, 2001)
    oxide = E_TRAP + OFFSET - p[-1] - v / A_TOT / EPS_OX * z
    return WKB * (trapezoid(np.sqrt(E_TRAP - p[-1] + p), y)
                  + trapezoid(np.sqrt(oxide), z))


trial = n0 * np.random.default_rng(1).random(SHEETS)
v_trial = weight @ trial
drop = (v_trial / A_TOT / EPS_OX * T_OX + potential(trial, v_trial)[1][-1]
        + (v_trial / A_TOT - QV * trial.sum()) / EPS_OX * T_BLK)
assert abs(drop) < 1e-3 * v_trial  # charge smeared over a cell, not a sheet
for k in (0, 60, 129):
    assert abs(profile_exponent(x[k], 0 * n0, v0) - exponent(v0, x[k])) < 1e-5

# ---- main runs and an independent high-order stiff integration
runs = {p: march(n0, weight, rate, grid(p, 22)) for p in (20, 40, 80)}
decades = np.arange(-7.5, 22.01, 0.5)
u_eval = np.log(10) * decades
CAP = 1e4   # a level with e*t above this is empty; capping leaves it empty


def flow(u, y):
    return -np.minimum(np.exp(u) * rate(weight @ (n0 * y)), CAP) * y


def flow_jacobian(u, y):
    v, d, t = weight @ (n0 * y), 1e-5, np.exp(u)
    e = t * rate(v)
    slope = t * (rate(v + d) - rate(v - d)) / (2 * d)
    slope[e > CAP] = 0
    return -np.diag(np.minimum(e, CAP)) - np.outer(y * slope, weight * n0)


u_start = np.log(1e-8)
ref = solve_ivp(flow, (u_start, u_eval[-1]), np.exp(-e0 * 1e-8), method="Radau",
                t_eval=u_eval, jac=flow_jacobian, rtol=1e-7, atol=1e-9)
assert ref.success
v_ref = weight @ (ref.y * n0[:, None])
half = {p: runs[p][0][p // 2::p // 2] for p in runs}
err = {p: np.max(np.abs(half[p] - v_ref)) for p in runs}
rich_coarse = np.max(np.abs(2 * half[40] - half[20] - v_ref))
rich_fine = np.max(np.abs(2 * half[80] - half[40] - v_ref))
assert 1.8 < err[20] / err[40] < 2.2 and 1.8 < err[40] / err[80] < 2.2
assert rich_fine < rich_coarse / 2.5 and rich_fine < 1e-4

v_best = 2 * runs[80][0][::2] - runs[40][0]
n_best = 2 * runs[80][1][::2] - runs[40][1]
j10 = int(round(16.5 * 40))
v10 = v_best[j10]
du40 = np.log(10) / 40
slope10 = (v_best[j10 + 1] - v_best[j10 - 1]) / (2 * du40)


# ---- delay law on a separable model that is solvable by quadrature
def measured_delay(b, p=80):
    """Rates lam*exp(b(V-30)), flat in ln lam; delay in units of du."""
    lam = np.exp(np.arange(300) * 0.2 - 29.9)
    w = np.full(300, 0.2)
    times = 10 ** (np.arange(-30 * p, 1) / p)
    v_num = march(np.ones(300), w, lambda v: lam * np.exp(b * (v - 30)), times)[0][-1]
    ln_s = np.linspace(-45, 10, 5501)
    s = np.exp(ln_s)
    v_s = np.exp(-np.outer(s, lam)) @ w
    dt = s * np.exp(-b * (v_s - 30))
    t = cumulative_trapezoid(dt, ln_s, initial=0) + dt[0]
    v_exact = np.interp(0.0, np.log(t), v_s)
    return (v_num - v_exact) * (1 + b) / (np.log(10) / p)


delay_frozen, delay_coupled = measured_delay(0.0), measured_delay(1.0)
assert abs(delay_frozen / 0.25 - 1) < 0.05
assert abs(delay_coupled / 0.375 - 1) < 0.05


# ---- emission front
def v_front(xf):
    r = L_NIT - xf
    return QV * N_TOTAL / L_NIT * (r * T_BLK / EPS_OX + r * r / (2 * EPS_NIT))


x_front = brentq(lambda s: exponent(v_front(s), s) - np.log(NU * TEN_YEARS)
                 - np.euler_gamma, 0, L_NIT)
assert abs(v_front(x_front) / v10 - 1) < 0.01
dlne_dv = -(exponent(v10 + 1e-4, x_front) - exponent(v10 - 1e-4, x_front)) / 2e-4
alpha = -dlne_dv * slope10
delay_cell = (runs[40][0][j10] - v10) / (-slope10) / du40
assert abs(delay_cell / ((1 + alpha) / 4) - 1) < 0.05


# ---- Jacobian and explicit Euler
def decay_eigenvalues(n):
    cols, d = [], 1e5
    for k in range(SHEETS):
        up, dn = n.copy(), n.copy()
        up[k] += d
        dn[k] -= d
        cols.append((rate(weight @ up) * up - rate(weight @ dn) * dn) / (2 * d))
    return np.linalg.eigvals(np.array(cols).T)


mu0 = decay_eigenvalues(n0)
mu0_max = mu0.real.max()
de_dv = (rate(v0 + 1e-5) - rate(v0 - 1e-5)) / 2e-5
bound = e0[0] + np.sum(weight * n0 * de_dv)
assert np.max(np.abs(mu0.imag)) < 1e-8 * mu0_max
assert e0[0] < mu0_max < bound


def explicit(n, h, steps):
    """Explicit Euler; returns the history of n_1 and the final state."""
    n, trace = n.copy(), [n[0]]
    for _ in range(steps):
        n = n - h * rate(weight @ n) * n
        trace.append(n[0])
    return np.array(trace), n


tau0 = 1 / e0[0]
run19, _ = explicit(n0, 1.9 * tau0, 400)
run21, _ = explicit(n0, 2.1 * tau0, 400)
run25, state25 = explicit(n0, 2.5 * tau0, 400)
peak21, last21 = np.max(np.abs(run21)) / n0[0], abs(run21[-1]) / n0[0]
assert abs(run19[-1]) < 0.01 * n0[0]
assert peak21 > 1 and last21 < 0.01        # the relaxing field restores stability

# the larger step: growth, then an alternation bounded by the field coupling
high25, low25 = run25[-2:].max(), run25[-2:].min()
peak25 = np.max(np.abs(run25)) / n0[0]
v_rest = weight[1:] @ state25[1:]


def swing_factor(density):
    return 2.5 * tau0 * rate(v_rest + weight[0] * density)[0] - 1


def two_step_balance(a):
    return swing_factor(a) * swing_factor(-a * swing_factor(a)) - 1


cycle_high = brentq(two_step_balance, 1e9, 3e12)
cycle_low = -cycle_high * swing_factor(cycle_high)
assert high25 > 10 * n0[0] and low25 < -10 * n0[0]
assert abs(high25 / cycle_high - 1) < 0.02 and abs(low25 / cycle_low - 1) < 0.02

late = march(n0, weight, rate, grid(20, 6))[2]
mu_late = decay_eigenvalues(late).real.max()
late[0] = 1.0                              # one electron per cm^2 as a seed
lo, hi = 1.5, 2.5
for _ in range(25):
    mid = (lo + hi) / 2
    if abs(explicit(late, mid / mu_late, 200)[0][-1]) > 1:
        hi = mid
    else:
        lo = mid
threshold = (lo + hi) / 2
assert abs(threshold - 2) < 1e-3
late19 = abs(explicit(late, 1.9 / mu_late, 200)[0][-1])
late21 = abs(explicit(late, 2.1 / mu_late, 200)[0][-1])
assert late19 < 1e-6 and late21 > 1e6
_, _, n_end, fast_integral = march(n0, weight, rate, grid(40, 8.5))
steps_explicit, steps_implicit = fast_integral / 2, len(grid(40, 8.5))


# ---- resolution and neglected effects
def v_ten_years(**options):
    _, w, n, r = make_cell(**options)
    a, b = (march(n, w, r, grid(p, 8.5))[0][-1] for p in (20, 40))
    return 2 * b - a


v_double = v_ten_years(count=2 * SHEETS)
assert abs(v_double - v10) < 1e-3
v_shallow, v_deep = v_ten_years(depth=E_TRAP - 0.1), v_ten_years(depth=E_TRAP + 0.1)
v_built = v_ten_years(built_in=0.5)

current = rate(v10) * n_end
shift = np.array([profile_exponent(s, n_end, v10) for s in x]) - exponent(v10, x)
mean_shift = current @ shift / current.sum()
field10 = v10 / A_TOT / EPS_NIT
lowering = np.sqrt(q * field10 * 1e9 / (np.pi * const.epsilon_0 * EPS_OPT))


def thermal(temp):
    kt = const.k * temp / q
    return NU * np.exp(-(E_TRAP - lowering) / kt) * TEN_YEARS


field_blk = (QV * N_TOTAL - v0 / A_TOT) / EPS_OX
b_top = E_TRAP + OFFSET
leak = NU * np.exp(-segment(b_top, b_top - field_blk * T_BLK, T_BLK)) * TEN_YEARS

print(f"tunnel oxide, nitride, blocking oxide: {T_OX}, {L_NIT}, {T_BLK} nm")
print(f"permittivities oxide, nitride, optical: {EPS_OX}, {EPS_NIT}, {EPS_OPT}")
print(f"trap depth, oxide-nitride offset: {E_TRAP}, {OFFSET} eV; mass {MASS} m")
print(f"attempt rate {NU:.1e} 1/s; charge {N_TOTAL:.1e} cm^-2; sheets {SHEETS}")
print(f"WKB constant 2 sqrt(2m)/hbar: {WKB:.4f} 1/(nm eV^0.5)")
print(f"A_tot (thickness/permittivity): {A_TOT:.4f} nm")
print(f"initial threshold shift: {v0:.4f} V")
print(f"initial tunnel-oxide field: {v0 / A_TOT / EPS_OX * 10:.3f} MV/cm")
print(f"initial nitride field at oxide: {v0 / A_TOT / EPS_NIT * 10:.3f} MV/cm")
print(f"initial fastest, slowest rate: {e0[0]:.3e}, {e0[-1]:.3e} 1/s")
print(f"rate span, initial and zero field: {span0:.2f}, {span_zero:.2f} decades")
print("time (s), threshold shift (V), retained charge fraction:")
for dec in (-3, 0, 3, 6, 8.5, 12, 16, 20):
    j = int(round((dec + 8) * 40))
    print(f"  {10.0**dec:.3e}  {v_best[j]:.5f}  {n_best[j] / N_TOTAL:.5f}")
print(f"10^8.5 s in years: {TEN_YEARS / const.Julian_year:.3f}")
print(f"loss rate at ten years: {-slope10 * np.log(10) * 1e3:.2f} mV per decade")
print(f"front depth at ten years: {x_front:.3f} nm")
print(f"front formula for V at ten years: {v_front(x_front):.5f} V")
for p in (20, 40, 80):
    print(f"max error, {p} steps/decade: {err[p] * 1e3:.4f} mV")
print(f"max error extrapolated 20/40: {rich_coarse * 1e3:.5f} mV")
print(f"max error extrapolated 40/80: {rich_fine * 1e3:.5f} mV")
print(f"delay/du, separable, alpha=0: {delay_frozen:.4f} (law 0.25)")
print(f"delay/du, separable, alpha=0.5: {delay_coupled:.4f} (law 0.375)")
print(f"cell at ten years: alpha {alpha:.4f}, delay/du {delay_cell:.4f}, "
      f"law {(1 + alpha) / 4:.4f}")
print(f"initial fastest decay time: {tau0 * 1e6:.2f} us")
print(f"initial Jacobian rate / e_1: {mu0_max / e0[0]:.4f}, "
      f"upper bound {bound / e0[0]:.4f}")
print(f"explicit h=1.9 tau: |n_1|/start after 400 steps {abs(run19[-1]) / n0[0]:.2e}")
print(f"explicit h=2.1 tau: peak {peak21:.3f}, after 400 steps {last21:.2e}")
print(f"explicit h=2.5 tau: peak |n_1|/start {peak25:.1f}, start {n0[0]:.3e} cm^-2")
print(f"  alternation after 400 steps: {high25:.3e}, {low25:.3e} cm^-2")
print(f"  two-step balance predicts: {cycle_high:.3e}, {cycle_low:.3e} cm^-2")
print(f"fastest decay time at 1e6 s: {1e6 / mu_late:.2f} us")
print(f"threshold step / decay time at 1e6 s: {threshold:.5f}")
print(f"seed 1 cm^-2, 200 steps: h=1.9 tau {late19:.2e}, h=2.1 tau {late21:.2e} cm^-2")
print(f"steps to ten years: explicit > {steps_explicit:.2e}, implicit {steps_implicit}")
print(f"V at ten years with doubled sheets: {v_double:.5f} V")
print(f"V at ten years, trap depth -0.1, +0.1 eV: {v_shallow:.4f}, {v_deep:.4f} V")
print(f"V at ten years, opposing built-in 0.5 V: {v_built:.4f} V")
print(f"charge in path, ten-year current only, earlier emission left out: exponent {mean_shift:+.4f}, V {-slope10 * mean_shift * 1e3:+.3f} mV")
print(f"Frenkel lowering at ten years (only for traps positive when empty, unlike this model): {lowering:.3f} eV")
print(f"thermal rate x ten years, with that lowering: 300 K {thermal(300):.2e}, 358 K {thermal(358):.2e}")
print(f"blocking-oxide leak rate x ten years: {leak:.2e}")
print("all assertions hold")
```

Output:

```
tunnel oxide, nitride, blocking oxide: 2.0, 6.5, 6.0 nm
permittivities oxide, nitride, optical: 3.9, 7.5, 4.0
trap depth, oxide-nitride offset: 1.8, 1.05 eV; mass 0.4 m
attempt rate 1.0e+13 1/s; charge 5.0e+12 cm^-2; sheets 130
WKB constant 2 sqrt(2m)/hbar: 6.4804 1/(nm eV^0.5)
A_tot (thickness/permittivity): 2.9179 nm
initial threshold shift: 1.7840 V
initial tunnel-oxide field: 1.568 MV/cm
initial nitride field at oxide: 0.815 MV/cm
initial fastest, slowest rate: 4.710e+03, 1.450e-18 1/s
rate span, initial and zero field: 21.51, 24.35 decades
time (s), threshold shift (V), retained charge fraction:
  1.000e-03  1.69206  0.95732
  1.000e+00  1.42866  0.83149
  1.000e+03  1.17812  0.70588
  1.000e+06  0.94184  0.58130
  3.162e+08  0.75647  0.47875
  1.000e+12  0.51497  0.33769
  1.000e+16  0.26441  0.18062
  1.000e+20  0.04244  0.03014
10^8.5 s in years: 10.021
loss rate at ten years: 72.01 mV per decade
front depth at ten years: 3.382 nm
front formula for V at ten years: 0.75792 V
max error, 20 steps/decade: 1.1220 mV
max error, 40 steps/decade: 0.5655 mV
max error, 80 steps/decade: 0.2839 mV
max error extrapolated 20/40: 0.01358 mV
max error extrapolated 40/80: 0.00338 mV
delay/du, separable, alpha=0: 0.2487 (law 0.25)
delay/du, separable, alpha=0.5: 0.3727 (law 0.375)
cell at ten years: alpha 0.0503, delay/du 0.2619, law 0.2626
initial fastest decay time: 212.31 us
initial Jacobian rate / e_1: 1.0061, upper bound 1.0183
explicit h=1.9 tau: |n_1|/start after 400 steps 3.57e-53
explicit h=2.1 tau: peak 1.229, after 400 steps 3.22e-15
explicit h=2.5 tau: peak |n_1|/start 78.6, start 3.846e+10 cm^-2
  alternation after 400 steps: 1.355e+12, -2.404e+12 cm^-2
  two-step balance predicts: 1.354e+12, -2.403e+12 cm^-2
fastest decay time at 1e6 s: 285.44 us
threshold step / decay time at 1e6 s: 2.00000
seed 1 cm^-2, 200 steps: h=1.9 tau 7.06e-10, h=2.1 tau 1.90e+08 cm^-2
steps to ten years: explicit > 5.25e+11, implicit 661
V at ten years with doubled sheets: 0.75647 V
V at ten years, trap depth -0.1, +0.1 eV: 0.7166, 0.7937 V
V at ten years, opposing built-in 0.5 V: 0.7809 V
charge in path, ten-year current only, earlier emission left out: exponent +0.0029, V +0.090 mV
Frenkel lowering at ten years (only for traps positive when empty, unlike this model): 0.223 eV
thermal rate x ten years, with that lowering: 300 K 1.02e-05, 358 K 2.00e-01
blocking-oxide leak rate x ten years: 1.42e-06
all assertions hold
```
